# Read-noise limit for counting photoelectrons with one percent error

**Setting.** A pixel of an image sensor collects an integer number $n$ of photoelectrons during an exposure. After calibration, its reading in units of electrons is

$$x=n+r ,$$

where the read noise $r$ is Gaussian with zero mean and standard deviation $\sigma$ (electrons rms), and does not depend on $n$. If $\sigma$ is well below one electron, a histogram of many readings with varying $n$ shows separate peaks spaced by one electron; at larger $\sigma$ the peaks merge. Each reading is assigned to the nearest integer, with thresholds halfway between the integers. Readings below $1/2$ are assigned to zero, and there is no upper saturation. A count is called interior if it has a threshold on both sides, that is, if $n\ge 1$.

What is resolved is the number of collected electrons. It is certain to equal the number of incident photons only if each photon yields one collected electron and no dark electrons are added. Photon shot noise is not part of $r$: it makes $n$ vary from one exposure to the next, whereas the question is whether a given $n$ is read correctly.

Write $\varphi(u)=e^{-u^2/2}/\sqrt{2\pi}$ for the standard normal density and $Q(z)=\int_z^\infty\varphi(u)\,du$ for its upper tail, so that $Q'(z)=-\varphi(z)$.

## Part (a)

**Question.** Find the probability $\varepsilon(\sigma)$ that an interior count is assigned wrongly. Show that a required value of $\varepsilon$ between 0 and 1 fixes a single $\sigma$.

**Answer.** The assignment is correct when $x$ lies within $1/2$ of $n$, that is, when $|r|<1/2$. Hence

$$\varepsilon=1-\int_{-1/2}^{1/2}\frac{e^{-r^2/2\sigma^2}}{\sigma\sqrt{2\pi}}\,dr .$$

Put $u=r/\sigma$, so that $dr=\sigma\,du$. The factor $\sigma$ cancels and the limits become $\pm z$ with $z=1/(2\sigma)$:

$$\varepsilon=1-\int_{-z}^{z}\varphi(u)\,du .$$

The density has unit area, so $\varepsilon$ is the area of the two tails, which are equal by symmetry:

$$\boxed{\varepsilon(\sigma)=2Q\!\left(\frac{1}{2\sigma}\right)}$$

For the slope, use the chain rule with $dz/d\sigma=-1/(2\sigma^2)$:

$$\frac{d\varepsilon}{d\sigma}=-2\varphi(z)\left(-\frac{1}{2\sigma^2}\right)=\frac{\varphi(z)}{\sigma^2}>0 .$$

The error thus rises steadily with noise. As $\sigma\to0$, $z\to\infty$ and $\varepsilon\to0$; as $\sigma\to\infty$, $z\to0$ and $\varepsilon\to2Q(0)=1$. Each value between 0 and 1 is therefore reached once, and a permitted error sets an upper limit on $\sigma$.

## Part (b)

**Question.** Without tables of the normal distribution, find the read noise at which the total error of an interior count is 1%. Express it also as a voltage on a sense node of capacitance 1.0 fF. How sensitive is the error to the noise near this limit?

**Answer.** We need the root of $f(z)=2Q(z)-0.01$. To evaluate the tail, write $2Q(z)=1-2\int_0^z\varphi(u)\,du$, expand $e^{-u^2/2}=\sum_k(-1)^k u^{2k}/(2^k k!)$ and integrate term by term:

$$2Q(z)=1-\sqrt{\frac{2}{\pi}}\sum_{k=0}^{\infty}\frac{(-1)^k z^{2k+1}}{2^k\,k!\,(2k+1)} .$$

The prefactor is $2/\sqrt{2\pi}=\sqrt{2/\pi}$. Since $f'(z)=-2\varphi(z)$, Newton's step $z-f/f'$ is

$$z_{\text{new}}=z+\frac{2Q(z)-0.01}{2\varphi(z)} .$$

Start at $z=2.5$, where the series gives $2Q=0.0124193$ and $\varphi=0.017528$:

$$z=2.5+\frac{0.0024193}{0.035056}=2.5690 .$$

There $2Q=0.0101989$ and $\varphi=0.014716$, so

$$z=2.5690+\frac{0.0001989}{0.029432}=2.5758 .$$

A further step changes $z$ by less than $10^{-4}$. The iterates approach from below because $f''(z)=2z\varphi(z)>0$: the tangent lies below the curve and so reaches zero before the curve does. With $z=2.5758$,

$$\boxed{\sigma=\frac{1}{2z}=\frac{1}{2\times2.5758}=0.194\ \text{electrons rms}}$$

A root search on the integral of part (a), evaluated by direct quadrature, gives the same value.

One electron changes the node voltage by $q/C=160.22$ µV, where $q$ is the elementary charge. The limit referred to the node is $0.1941\times160.22=31.1$ µV rms.

The slope at the limit is $\varphi(z)/\sigma^2=0.384$ per electron rms. An increase of 0.001 electron rms thus adds about 0.04 percentage points to an error of 1%. In relative terms,

$$\frac{\sigma}{\varepsilon}\frac{d\varepsilon}{d\sigma}=\frac{0.1941\times0.3838}{0.01}=7.4 ,$$

so one percent more noise gives between seven and eight percent more errors. Over a wider range:

| $\sigma$ (electrons rms) | $\varepsilon$ (%) |
|---|---|
| 0.15 | 0.086 |
| 0.20 | 1.24 |
| 0.25 | 4.55 |
| 0.30 | 9.56 |

Doubling the noise from 0.15 to 0.30 electron rms multiplies the error by about 110. The limit depends on the noise distribution beyond about $2.6\sigma$; if the real noise has a larger total probability there than a Gaussian of the same rms value, the error exceeds 1%.

## Part (c)

**Question.** For $n\ge2$, the neighbouring counts $n\pm1$ both have bins one electron wide. Does it matter whether the 1% refers to all wrong assignments or to those that fall in these two bins?

**Answer.** At the limit just found it makes no practical difference. An error of two or more electrons requires $|r|>3/2$, which has probability

$$2Q\!\left(\frac{3}{2\sigma}\right)=2Q(3z)=1.1\times10^{-14} .$$

As a criterion, however, the second reading is defective. The probability of landing in the two neighbouring bins is

$$A=2\left[Q(z)-Q(3z)\right],\qquad \frac{dA}{dz}=2\left[3\varphi(3z)-\varphi(z)\right].$$

Because $\varphi(3z)/\varphi(z)=e^{-4z^2}$, the derivative vanishes at one positive $z$, where $3e^{-4z^2}=1$. As $\sigma$ grows, $A$ rises from zero to one maximum and then falls back to zero, so a value below the maximum is reached twice.

The second root lies at large $\sigma$, where the noise density is nearly constant, $1/(\sigma\sqrt{2\pi})$, across the two unit-wide bins. Then $A\approx2/(\sigma\sqrt{2\pi})$, and $A=0.01$ gives $\sigma\approx80$ electrons rms; the numerical root is 79.78. The correct bin is also one electron wide and receives about half of $A$, or 0.5% of the readings. The total error is accordingly 99.5%. Few readings fall in the neighbouring bins because nearly all fall farther away. The total error of part (a) has no such second root.

## Part (d)

**Question.** Suppose that 1% is allowed at each threshold separately. What noise does this permit, and for which count is the total error then 1%? Find also the average error for Poisson-distributed counts of mean $\lambda$, and evaluate it for $\lambda=3$ at the noise limit of part (b).

**Answer.** One threshold is crossed with probability $Q(1/(2\sigma))$. Setting this to 0.01 gives $1/(2\sigma)=2.3263$, hence

$$\sigma=\frac{1}{2\times2.3263}=0.215\ \text{electrons rms}.$$

An interior count has two thresholds and then suffers a total error of 2%. The count $n=0$ has only the threshold at $+1/2$, since all lower readings are assigned to zero, and its total error is 1%. The looser limit therefore suffices for telling an empty pixel from an occupied one: an empty pixel is read as occupied with probability 1%, a pixel holding one electron is read as empty with the same probability, and for higher counts that mistake is much rarer.

At a given $\sigma$, the error is $\varepsilon$ for every $n\ge1$ and $\varepsilon/2$ for $n=0$. A Poisson distribution gives $n=0$ with probability $e^{-\lambda}$, so

$$\bar\varepsilon=\varepsilon\left(1-e^{-\lambda}\right)+\frac{\varepsilon}{2}e^{-\lambda}=\varepsilon\left(1-\frac{e^{-\lambda}}{2}\right).$$

In very weak light, $\lambda\to0$, this tends to $\varepsilon/2$; in bright light it tends to $\varepsilon$. For $\lambda=3$ and $\varepsilon=1\%$ it gives 0.975%. A simulation of three million noisy, rounded readings gave $0.977\%$ with a standard error of $0.006\%$. The interior counts alone gave $1.001\%$ with the same standard error, and the zero counts $0.51\%$ with a standard error of $0.02\%$.

## Part (e)

**Question.** Calibration leaves an offset $\delta$, so that $x=n+\delta+r$, while the thresholds stay at half-integers. Find the error of an interior count, show that it is smallest at $\delta=0$, and evaluate it for $\delta=0.05$ electron at the noise limit of part (b). What does this imply for an error in the gain?

**Answer.** The upper threshold is crossed when $r>1/2-\delta$ and the lower one when $r<-(1/2+\delta)$. Dividing by $\sigma$ and using the symmetry of the Gaussian,

$$\varepsilon(\delta)=Q\!\left(\frac{1/2-\delta}{\sigma}\right)+Q\!\left(\frac{1/2+\delta}{\sigma}\right).$$

Differentiate with $Q'=-\varphi$. The inner derivatives are $-1/\sigma$ and $+1/\sigma$, so

$$\frac{d\varepsilon}{d\delta}=\frac1\sigma\left[\varphi\!\left(\frac{1/2-\delta}{\sigma}\right)-\varphi\!\left(\frac{1/2+\delta}{\sigma}\right)\right].$$

For $\delta>0$ we have $|1/2-\delta|<1/2+\delta$. The first density is then the larger one and the derivative is positive. Since $\varepsilon(-\delta)=\varepsilon(\delta)$, the minimum is at $\delta=0$. The same argument shows that, for an interior count and a window of fixed unit width, thresholds centred on the peak are the best choice.

For $\delta=0.05$ the arguments are $0.45/0.1941=2.32$ and $0.55/0.1941=2.83$, and the sum of the two tails, taken with unrounded arguments, is 1.25%. The error added at the upper threshold outweighs the error removed at the lower one.

A small-offset formula shows the scaling. Since $\varphi'(u)=-u\varphi(u)$, differentiating once more at $\delta=0$ gives two equal terms, $\varepsilon''(0)=2z\varphi(z)/\sigma^2$. The first derivative vanishes there, so to second order in $\delta$

$$\varepsilon(\delta)\approx\varepsilon(0)+\frac{z\,\varphi(z)}{\sigma^2}\,\delta^2 .$$

The added error is $2.576\times0.3838\times0.05^2=0.0025$, or 0.25 percentage points, in agreement with the full expression.

If the gain is wrong by a fraction $g$, the reading is $(1+g)(n+r)$. For small $g$ the change of the noise by the factor $1+g$ can be neglected, which leaves an offset $\delta=gn$ that grows with the count. A gain error of 0.1% produces the offset of 0.05 electron at $n=50$. A read noise of 0.194 electron rms therefore keeps the error close to 1% only over the range of counts in which $gn$ remains small compared with this offset; at higher counts the calibration takes up part of the error allowance, and the noise must be lower. Once $|gn|$ reaches $1/2$, the peak lies on or beyond a threshold and no reduction of the noise can bring the error down to 1%.

The main numerical results are listed in the check's output.

## Computed values

```
target total error: 1.00 %
Newton iterate 0: z = 2.500000, two-sided tail = 1.24193 %, density = 0.017528
Newton iterate 1: z = 2.569012, two-sided tail = 1.01989 %, density = 0.014716
Newton iterate 2: z = 2.575770, two-sided tail = 1.00017 %, density = 0.014462
Newton iterate 3: z = 2.575829, two-sided tail = 1.00000 %, density = 0.014460
solution z: 2.575829
read-noise limit, formula: 0.194112 electrons rms
read-noise limit, quadrature: 0.194112 electrons rms
error at each threshold: 0.500 %
slope of error: 38.38 % per electron rms
slope, finite difference: 38.38 % per electron rms
probability of error by two or more: 1.10e-14
spurious adjacent-only root: 79.78 electrons rms
total error at spurious root: 99.50 %
one-sided z: 2.326348
one-sided noise limit: 0.214929 electrons rms
interior error at that noise: 2.000 %
offset: 0.05 electrons
interior error with offset: 1.252 %
Poisson mean: 3.0 electrons
average error, formula: 0.9751 %
simulated readings: 3000000
simulated interior error: 1.0012 % (standard error 0.0059 %)
simulated zero error: 0.5087 % (standard error 0.0182 %)
simulated average error: 0.9766 % (standard error 0.0057 %)
error at 0.15 electrons rms: 0.086 %
error at 0.20 electrons rms: 1.242 %
error at 0.25 electrons rms: 4.550 %
error at 0.30 electrons rms: 9.558 %
sense-node capacitance: 1.0 fF
conversion gain: 160.22 microvolt/electron
noise limit at node: 31.10 microvolt rms
```
